# Equal transmission through an asymmetric barrier and the origin of polarity-dependent current: verification in Python

```python
# RESULT UNDER TEST: at fixed energy E and fixed profile, the flux transmission
# of an asymmetric barrier is the same from both sides. With a frozen profile,
# exchanging the electrode Fermi levels reverses the current exactly; unequal
# currents at +V and -V need a bias-dependent transmission.
# SYMBOLS: U band edge (eV), m mass / free-electron mass, h slice width (nm),
# V bias (V), positive when the LEFT electrode has the higher electron energy.
# Energies are measured from the midpoint of the two Fermi levels.
# Each layer is (thickness nm, barrier eV, relative mass, permittivity).
# Material parameters are rough typical values for a TiN/SiO2/HfO2/TiN stack.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, trapezoid
from scipy.special import expit

C = 2 * sc.m_e * sc.e / sc.hbar**2 * 1e-18       # 1/(eV nm^2)
KB = sc.k / sc.e                                 # eV/K
PREF = sc.e**3 * sc.m_e / (2 * np.pi**2 * sc.hbar**3) * 1e-4  # A/cm2/eV2
EF = 5.0                                         # electrode Fermi energy, eV
SIO2 = (1.0, 3.7, 0.5, 3.9)
HFO2 = (3.0, 2.1, 0.2, 20.0)
STACK = [SIO2, HFO2]
GRID = np.linspace(-3.0, 2.0, 1001)


def velocity(E, lead):
    """Wave number over relative mass, proportional to velocity."""
    bottom, mass = lead
    return np.sqrt(C * (E - bottom) / mass)


def scatter(E, h, U, m, lead_in, lead_out):
    """Wave arriving from lead_in; returns T, t, r and density in barrier."""
    v_in, v_out = velocity(E, lead_in), velocity(E, lead_out)
    psi = np.ones_like(v_out) + 0j
    slope = 1j * v_out                            # psi'/m
    trace = []
    for hh, uu, mm in zip(h[::-1], U[::-1], m[::-1]):
        kap = np.sqrt(C * mm * (uu - E + 1e-12) + 0j)
        c, s = np.cosh(kap * hh), np.sinh(kap * hh)
        psi, slope = (c * psi - mm / kap * s * slope,
                      c * slope - kap / mm * s * psi)
        trace.append(psi)
    incident = (psi + slope / (1j * v_in)) / 2
    reflected = (psi - slope / (1j * v_in)) / 2
    t = 1 / incident
    density = np.abs(np.array(trace[::-1]) / incident)**2
    return v_out / v_in * np.abs(t)**2, t, reflected / incident, density


def both_ways(E, profile, leads):
    """Two separate scattering problems: from the left, from the right."""
    h, U, m = profile
    left, right = leads
    return (scatter(E, h, U, m, left, right),
            scatter(E, h[::-1], U[::-1], m[::-1], right, left))


def build(V, layers, step=0.02, share=1.0):
    """Slices of the biased stack; share = part of V dropped in insulators."""
    total = sum(d / eps for d, _, _, eps in layers)
    h, U, m, shift = [], [], [], V * share / 2
    for d, phi, mass, eps in layers:
        n = round(d / step)
        drop = V * share * (d / eps) / total
        U += list(phi + shift - drop * (np.arange(n) + 0.5) / n)
        h += [d / n] * n
        m += [mass] * n
        shift -= drop
    return np.array(h), np.array(U), np.array(m)


def electrodes(V):
    return (V / 2 - EF, 1.0), (-V / 2 - EF, 1.0)


def supply(mu, temp):
    return KB * temp * np.logaddexp(0, (mu - GRID) / (KB * temp))


def current(profile, leads, mu_left, mu_right, temp=300.0):
    """Net left-to-right electron current, A/cm2, and its two one-way parts."""
    a, b = both_ways(GRID, profile, leads)
    forward = PREF * trapezoid(a[0] * supply(mu_left, temp), GRID)
    backward = PREF * trapezoid(b[0] * supply(mu_right, temp), GRID)
    net = PREF * trapezoid(a[0] * supply(mu_left, temp)
                           - b[0] * supply(mu_right, temp), GRID)
    return net, forward, backward


def biased(V, layers=STACK, temp=300.0, share=1.0):
    return current(build(V, layers, share=share), electrodes(V),
                   V / 2, -V / 2, temp)[0]


def ode_transmission(E, V, layers, from_left):
    """Direct integration of the wave equation with continuous tilt."""
    edges = np.concatenate([[0], np.cumsum([l[0] for l in layers])])
    series = np.concatenate([[0], np.cumsum([l[0] / l[3] for l in layers])])
    nodes = V * (0.5 - series / series[-1])
    left, right = electrodes(V)
    v_l, v_r = velocity(E, left), velocity(E, right)
    y = np.array([1, 1j * v_r if from_left else -1j * v_l], complex)
    order = range(len(layers))
    for i in (reversed(order) if from_left else order):
        _, phi, mass, _ = layers[i]

        def rhs(x, z):
            u = phi + np.interp(x, edges, nodes)
            return np.array([mass * z[1], C * (u - E) * z[0]])
        span = (edges[i + 1], edges[i]) if from_left else (edges[i], edges[i + 1])
        sol = solve_ivp(rhs, span, y, method="DOP853", rtol=1e-10, atol=1e-10)
        assert sol.success
        y = sol.y[:, -1]
    if from_left:
        return v_r / v_l / abs((y[0] + y[1] / (1j * v_l)) / 2)**2
    return v_l / v_r / abs((y[0] - y[1] / (1j * v_r)) / 2)**2


# --- Reciprocity for a random barrier between unlike electrodes -------------
rng = np.random.default_rng(4)
rand = (rng.uniform(0.1, 0.3, 12), rng.uniform(-1, 3, 12), rng.uniform(0.2, 1, 12))
unlike = ((0.0, 1.0), (0.5, 0.3))
e_test = np.linspace(0.6, 4.0, 200)
a, b = both_ways(e_test, rand, unlike)
worst = np.max(np.abs(a[0] / b[0] - 1))
assert worst < 1e-9
assert np.allclose(velocity(e_test, unlike[0]) * b[1],
                   velocity(e_test, unlike[1]) * a[1], rtol=1e-8)
assert np.allclose(a[0] + np.abs(a[2])**2, 1, atol=1e-9)
assert np.max(np.abs(np.abs(a[1])**2 / np.abs(b[1])**2 - 1)) > 0.1
assert np.max(np.abs(a[2] - b[2])) > 0.1
print(f"random barrier: worst |T_LR/T_RL - 1| = {worst:.1e}")

# --- Inputs and voltage division -------------------------------------------
V = 1.0
for name, layer in (("SiO2", SIO2), ("HfO2", HFO2)):
    print(f"{name}: d={layer[0]} nm, barrier={layer[1]} eV, "
          f"m={layer[2]}, eps={layer[3]}")
print(f"electrode Fermi energy = {EF} eV, mass = 1, T = 300 K")
series = [l[0] / l[3] for l in STACK]
frac = np.array(series) / sum(series)
fields = V * frac / np.array([l[0] for l in STACK]) * 10
print(f"voltage share SiO2, HfO2 = {frac[0]:.3f}, {frac[1]:.3f}")
print(f"fields at 1 V: {fields[0]:.2f}, {fields[1]:.2f} MV/cm")
rough_bd = (10.0, 4.0)
print(f"rough breakdown fields taken: {rough_bd[0]}, {rough_bd[1]} MV/cm")
print(f"field/breakdown: {fields[0]/rough_bd[0]:.2f}, {fields[1]/rough_bd[1]:.2f}")

# --- Same profile, both directions -----------------------------------------
zero = build(0, STACK)
a, b = both_ways(0.0, zero, electrodes(0))
n1, n2 = round(SIO2[0] / 0.02), round(HFO2[0] / 0.02)
joint = a[3][n1], b[3][n2]
assert abs(a[0] / b[0] - 1) < 1e-9 and joint[0] / joint[1] > 10
print(f"V=0, E=0: T from left  = {a[0]:.5e}")
print(f"V=0, E=0: T from right = {b[0]:.5e}")
print(f"density at oxide joint, from left  = {joint[0]:.2e} (incident=1)")
print(f"density at oxide joint, from right = {joint[1]:.2e} (incident=1)")
tilted = build(V, STACK)
a, b = both_ways(0.5, tilted, electrodes(V))
ode = [ode_transmission(0.5, V, STACK, side) for side in (True, False)]
assert abs(a[0] / b[0] - 1) < 1e-9
assert abs(ode[0] / ode[1] - 1) < 1e-5
assert abs(ode[0] / a[0] - 1) < 2e-3              # slice width error
print(f"frozen V=+1 profile, E=0.5 eV: T left  = {a[0]:.5e}")
print(f"frozen V=+1 profile, E=0.5 eV: T right = {b[0]:.5e}")
print(f"same, direct integration: {ode[0]:.5e}, {ode[1]:.5e}")
print(f"same, |t|^2 left, right: {abs(a[1])**2:.3e}, {abs(b[1])**2:.3e}")

# --- Equilibrium, frozen profile, and a one-sided Fermi-level change --------
net, fwd, back = current(tilted, electrodes(V), 0, 0)
assert abs(net) < 1e-9 * fwd
print(f"equal Fermi levels: one-way flows {fwd:.4e}, {back:.4e} A/cm2")
frozen = [current(zero, electrodes(0), s * V / 2, -s * V / 2)[0] for s in (1, -1)]
assert abs(frozen[0] / frozen[1] + 1) < 1e-9
print(f"frozen V=0 profile, +1 V: J = {frozen[0]:.4e} A/cm2")
print(f"frozen V=0 profile, -1 V: J = {frozen[1]:.4e} A/cm2")
one = [current(zero, electrodes(0), 0, -s * V)[0] for s in (1, -1)]
assert abs(one[1] / one[0]) > 2
print(f"only right Fermi level moved -1 eV: J = {one[0]:.3e} A/cm2")
print(f"only right Fermi level moved +1 eV: J = {one[1]:.3e} A/cm2")

# --- Real bias: the profile changes with polarity --------------------------
for bias in (0.1, 0.5, 1.0):
    plus, minus = biased(bias), biased(-bias)
    print(f"V={bias}: J+={plus:.3e}, J-={minus:.3e} A/cm2, "
          f"|J+/J-|={abs(plus/minus):.3f}")
base_ratio = abs(plus / minus)
assert base_ratio > 3
sandwich = [SIO2, HFO2, SIO2]
mirror = biased(V, sandwich) / biased(-V, sandwich)
assert abs(mirror + 1) < 1e-9
print(f"SiO2/HfO2/SiO2 mirror stack at 1 V: |J+/J-| = {abs(mirror):.6f}")

# --- Barriers met at the emitting Fermi level ------------------------------
fermi_T, exponent = [], []
for sign in (1, -1):
    h, U, m = build(sign * V, STACK)
    gap_up = U - V / 2
    parts = 2 * np.sqrt(C * m * gap_up) * h
    pair = parts[:n1].sum(), parts[n1:].sum()
    exponent.append(sum(pair))
    fermi_T.append(scatter(V / 2, h, U, m, *electrodes(sign * V))[0])
    print(f"V={sign*V:+.0f}: mean barrier SiO2 {gap_up[:n1].mean():.3f}, "
          f"HfO2 {gap_up[n1:].mean():.3f} eV")
    print(f"  exponents {pair[0]:.2f} + {pair[1]:.2f} = {sum(pair):.2f}, "
          f"T = {fermi_T[-1]:.3e}")
log_ratio = np.log(fermi_T[0] / fermi_T[1])
assert abs(log_ratio - (exponent[1] - exponent[0])) < 0.25  # prefactors
print(f"ln(T+/T-) full = {log_ratio:.3f}, "
      f"exponents only = {exponent[1]-exponent[0]:.3f}")


# --- First-order law and the balanced asymmetric stack ---------------------
def full_slope(layers, small=0.05):
    T = [scatter(0.0, *build(s * small, layers), *electrodes(s * small))[0]
         for s in (1, -1)]
    return np.log(T[0] / T[1]) / small


sens = [np.sqrt(C * l[2] * l[1]) * l[0] / (2 * l[1]) for l in STACK]
law = 2 * (frac[0] * sens[1] - frac[1] * sens[0])
slope_full = full_slope(STACK)
assert abs(slope_full / law - 1) < 0.10           # interface prefactors
eps_bal = SIO2[3] * np.sqrt(SIO2[2] * HFO2[1] / (HFO2[2] * SIO2[1]))
balanced = [SIO2, HFO2[:3] + (eps_bal,)]
slope_bal = full_slope(balanced)
assert abs(slope_bal) < 0.10 * law
thick = [(1.5,) + SIO2[1:], (2.0,) + HFO2[1:3] + (eps_bal,)]
assert abs(full_slope(thick)) < 0.10 * law
print(f"sensitivities s SiO2, HfO2 = {sens[0]:.3f}, {sens[1]:.3f} 1/eV")
print(f"ln(T+/T-)/V: law {law:.3f}, full {slope_full:.3f} 1/V")
print(f"balanced second permittivity = {eps_bal:.3f}, slope {slope_bal:.3f} 1/V")
bal_ratio = abs(biased(V, balanced) / biased(-V, balanced))
print(f"balanced stack at 1 V: |J+/J-| = {bal_ratio:.3f}")

# --- Supply function against an explicit transverse-energy integral ---------
kt = KB * 300.0
trans = np.linspace(0, 4.5, 1801)[:, None]
occ = expit((V/2 - GRID - trans) / kt) - expit((-V/2 - GRID - trans) / kt)
T_one = scatter(GRID, *tilted, *electrodes(V))[0]
explicit = PREF * trapezoid(T_one * trapezoid(occ, trans[:, 0], axis=0), GRID)
assert abs(explicit / plus - 1) < 1e-3

# --- Sizes of neglected effects at 1 V -------------------------------------
print(f"reference |J+/J-| at 1 V = {base_ratio:.2f}")


def report(label, pair):
    print(f"{label}: J+ x{pair[0]/plus:.3g}, J- x{pair[1]/minus:.3g}, "
          f"ratio {abs(pair[0]/pair[1]):.2f}")


report("400 K", [biased(s * V, temp=400.0) for s in (1, -1)])

# Thomas-Fermi screening with unit core permittivity in each electrode.
density = (C * EF)**1.5 / (3 * np.pi**2) * 1e27
screen = np.sqrt(2 * sc.epsilon_0 * EF / (3 * density * sc.e)) * 1e9
share = sum(series) / (sum(series) + 2 * screen)
print(f"screening length {screen:.3f} nm, insulator share of V {share:.3f}")
report("electrode screening", [biased(s * V, share=share) for s in (1, -1)])

# First image in each electrode, rough optical permittivities 2.1 and 4.
# The divergence is cut off at the lower electrode band bottom; the factors
# depend on this choice. Finer slices give J- x24.4 and a ratio of 14.8.
pair = []
for sign in (1, -1):
    h, U, m = build(sign * V, STACK)
    x = np.cumsum(h) - h / 2
    optical = np.where(x < SIO2[0], 2.1, 4.0)
    strength = sc.e / (16 * np.pi * sc.epsilon_0) * 1e9
    lowered = U - strength / optical * (1 / x + 1 / (h.sum() - x))
    lowered = np.maximum(lowered, -EF - V / 2)
    pair.append(current((h, lowered, m), electrodes(sign * V),
                        sign * V / 2, -sign * V / 2)[0])
report("image force", pair)

# Conserved parallel momentum with unequal masses raises the oxide barrier.
coarse = GRID[::2]
pair = []
for sign in (1, -1):
    h, U, m = build(sign * V, STACK, step=0.05)
    e_par = np.linspace(0, 1.2, 121)
    inner = []
    for ep in e_par:
        T = scatter(coarse, h, U + ep * (1 / m - 1), m, *electrodes(sign * V))[0]
        diff = (expit((sign * V / 2 - coarse - ep) / kt)
                - expit((-sign * V / 2 - coarse - ep) / kt))
        inner.append(trapezoid(T * diff, coarse))
    pair.append(PREF * trapezoid(inner, e_par))
report("transverse mass", pair)

# Two-band dispersion with rough gaps 9 and 5.8 eV, at the emitter Fermi level.
T_gap = []
for sign in (1, -1):
    h, U, m = build(sign * V, STACK)
    gap = np.repeat([9.0, 5.8], [n1, n2])
    T_gap.append(scatter(V / 2, h, U, m * (1 - (U - V / 2) / gap),
                         *electrodes(sign * V))[0])
print(f"finite gap: T+ x{T_gap[0]/fermi_T[0]:.3g}, T- x{T_gap[1]/fermi_T[1]:.3g}")
print(f"T+/T- at emitter: one band {fermi_T[0]/fermi_T[1]:.2f}, "
      f"two band {T_gap[0]/T_gap[1]:.2f}")

print("all tests passed")
```

Output:

```
random barrier: worst |T_LR/T_RL - 1| = 1.0e-13
SiO2: d=1.0 nm, barrier=3.7 eV, m=0.5, eps=3.9
HfO2: d=3.0 nm, barrier=2.1 eV, m=0.2, eps=20.0
electrode Fermi energy = 5.0 eV, mass = 1, T = 300 K
voltage share SiO2, HfO2 = 0.631, 0.369
fields at 1 V: 6.31, 1.23 MV/cm
rough breakdown fields taken: 10.0, 4.0 MV/cm
field/breakdown: 0.63, 0.31
V=0, E=0: T from left  = 7.19495e-15
V=0, E=0: T from right = 7.19495e-15
density at oxide joint, from left  = 1.19e-06 (incident=1)
density at oxide joint, from right = 3.40e-09 (incident=1)
frozen V=+1 profile, E=0.5 eV: T left  = 1.11109e-12
frozen V=+1 profile, E=0.5 eV: T right = 1.11109e-12
same, direct integration: 1.11108e-12, 1.11108e-12
same, |t|^2 left, right: 1.014e-12, 1.217e-12
equal Fermi levels: one-way flows 9.1313e-06, 9.1313e-06 A/cm2
frozen V=0 profile, +1 V: J = 8.4757e-05 A/cm2
frozen V=0 profile, -1 V: J = -8.4757e-05 A/cm2
only right Fermi level moved -1 eV: J = 2.852e-06 A/cm2
only right Fermi level moved +1 eV: J = -3.791e-03 A/cm2
V=0.1: J+=2.115e-06, J-=-1.680e-06 A/cm2, |J+/J-|=1.259
V=0.5: J+=2.638e-05, J-=-8.045e-06 A/cm2, |J+/J-|=3.279
V=1.0: J+=3.254e-04, J-=-2.545e-05 A/cm2, |J+/J-|=12.788
SiO2/HfO2/SiO2 mirror stack at 1 V: |J+/J-| = 1.000000
V=+1: mean barrier SiO2 3.385, HfO2 1.285 eV
  exponents 13.32 + 15.57 = 28.89, T = 1.111e-12
V=-1: mean barrier SiO2 3.015, HfO2 1.915 eV
  exponents 12.58 + 19.02 = 31.59, T = 7.071e-14
ln(T+/T-) full = 2.754, exponents only = 2.703
sensitivities s SiO2, HfO2 = 0.942, 2.372 1/eV
ln(T+/T-)/V: law 2.297, full 2.375 1/V
balanced second permittivity = 4.646, slope 0.068 1/V
balanced stack at 1 V: |J+/J-| = 1.109
reference |J+/J-| at 1 V = 12.79
400 K: J+ x1.05, J- x1.04, ratio 12.93
screening length 0.060 nm, insulator share of V 0.771
electrode screening: J+ x0.723, J- x1.3, ratio 7.13
image force: J+ x28.4, J- x25.2, ratio 14.45
transverse mass: J+ x0.24, J- x0.247, ratio 12.44
finite gap: T+ x95.9, T- x294
T+/T- at emitter: one band 15.71, two band 5.13
all tests passed
```
